# Zero cycle-averaged velocity in a sinusoidally driven cosine band: test program

```python
"""
Result under test: an electron in the band E(k) = (W/2)(1 - cos(k d)), driven
without collisions by F(t) = F0 cos(w t + phi), has the cycle-averaged velocity
    v_avg = (W d / 2) J0(beta) sin(k0 d + beta sin(phi)),  beta = F0 d / w
(atomic units, electron charge -1). It is zero for every k0 when J0(beta) = 0,
first at beta = 2.4048.
W: band width, d: period, k0: initial wavevector, w: angular frequency.
The example is a GaN/AlGaN superlattice in nm, eV, fs; its material numbers
are rough typical values.
"""
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import jv

# ---------- Bessel function: power series against the angular average ----------
theta = 2 * np.pi * np.arange(720) / 720


def angular_average(beta):
    return np.mean(np.cos(beta * np.sin(theta)))


def power_series(beta):
    return sum((-1) ** m * (beta / 2) ** (2 * m) / math.factorial(m) ** 2
               for m in range(30))


for beta in (0.5, 2.0, 3.1, 5.0):
    assert abs(power_series(beta) - angular_average(beta)) < 1e-11
samples = np.array([angular_average(b) for b in np.linspace(0, np.pi, 200)])
assert np.all(np.diff(samples) < 0) and samples[-1] < 0
root = brentq(power_series, 2.0, 3.0, xtol=1e-13)
assert angular_average(root - 1e-5) > 0 > angular_average(root + 1e-5)
assert abs(root - 2.405) < 5e-4

# ---------- equations of motion integrated in atomic units ----------
W_au, d_au, w_au = 0.01, 10.0, 0.002
period_au = 2 * np.pi / w_au


def band_au(k):
    return 0.5 * W_au * (1 - np.cos(k * d_au))


def motion(t, y, field, phase):
    step = 1e-5
    velocity = (band_au(y[0] + step) - band_au(y[0] - step)) / (2 * step)
    return [-field * np.cos(w_au * t + phase), velocity, band_au(y[0])]


worst_ode = 0.0
for beta in (1.3, root, 5.0):
    for phase in (0.0, 0.7):
        for kd0 in (-2.5, -0.8, 0.4, 1.6, 3.0):
            sol = solve_ivp(motion, (0, period_au), [kd0 / d_au, 0.0, 0.0],
                            args=(beta * w_au / d_au, phase), method="DOP853",
                            rtol=1e-10, atol=1e-12, max_step=period_au / 40)
            assert sol.success
            v_avg = sol.y[1, -1] / period_au
            e_avg = sol.y[2, -1] / period_au
            shifted = kd0 + beta * np.sin(phase)
            v_m = W_au * d_au / 2
            error_v = abs(v_avg / v_m - jv(0, beta) * np.sin(shifted))
            e_law = 0.5 * W_au * (1 - jv(0, beta) * np.cos(shifted))
            worst_ode = max(worst_ode, error_v)
            assert error_v < 1e-6
            assert abs(e_avg - e_law) / W_au < 1e-6
            if beta == root:
                assert abs(v_avg) / v_m < 1e-6

# ---------- superlattice example: inputs ----------
well, barrier = 2.5, 2.5            # nm
height, mass = 0.3, 0.2             # eV, electron masses (rough)
freq_thz, tau_fs = 5.0, 100.0       # THz, fs (rough lifetime)
density_cm3, eps_r = 1e16, 9.5      # cm^-3, relative permittivity (rough)
breakdown = 3.0                     # MV/cm (rough)
temperature = 300.0                 # K
d = well + barrier
hb = sc.hbar / sc.e * 1e15                                  # eV fs
kin = sc.hbar ** 2 / (2 * mass * sc.m_e) / sc.e * 1e18       # eV nm^2
omega = 2 * np.pi * freq_thz * 1e-3                          # rad/fs
period = 2 * np.pi / omega                                   # fs
photon = hb * omega                                         # eV

# ---------- minibands by plane-wave diagonalization ----------
order = np.arange(-10, 11)
G = 2 * np.pi * order / d
difference = order[:, None] - order[None, :]
V = height * barrier / d * np.sinc(difference * barrier / d)


def minibands(kd):
    """Two lowest energies (eV), lowest-band velocity (nm/fs) and states."""
    q = np.asarray(kd)[:, None] / d + G
    H = V + (kin * q ** 2)[:, :, None] * np.eye(len(G))
    energy, states = np.linalg.eigh(H)
    lowest = states[:, :, 0]
    velocity = 2 * kin / hb * np.sum(lowest ** 2 * q, axis=1)
    return energy[:, 0], energy[:, 1], velocity, lowest


kd_grid = -np.pi + 2 * np.pi * np.arange(64) / 64
E1, E2, v1, _ = minibands(kd_grid)
# Matching of wavefunctions at the interfaces gives cos(kd) independently.
# The tolerance covers the truncated plane-wave basis.
k_in = np.sqrt(E1 / kin)
k_out = np.sqrt((height - E1) / kin)
matching = (np.cos(k_in * well) * np.cosh(k_out * barrier)
            + (k_out ** 2 - k_in ** 2) / (2 * k_in * k_out)
            * np.sin(k_in * well) * np.sinh(k_out * barrier))
assert np.max(np.abs(matching - np.cos(kd_grid))) < 1e-2

harmonic = np.array([2 * np.mean(E1 * np.cos(l * kd_grid)) for l in range(9)])
width = -2 * harmonic[1]
v_max = width * d / (2 * hb)
full_width = E1.max() - E1.min()
gap = np.min(E2 - E1)
assert width > 0

# ---------- cosine model: field, averages, excursion ----------
field = root * photon / d                    # V/nm
field_mv = field * 10                        # MV/cm
kd_many = np.linspace(-np.pi, np.pi, 201)


def model_average(kd0, beta):
    return np.mean(np.sin(kd0 - beta * np.sin(theta)))


largest_root = max(abs(model_average(q, root)) for q in kd_many)
largest_half = max(abs(model_average(q, root / 2)) for q in kd_many)
largest_rounded = max(abs(model_average(q, 2.405)) for q in kd_many)
largest_detuned = max(abs(model_average(q, 1.01 * root)) for q in kd_many)
assert largest_root < 1e-11 and largest_half > 0.5
excursion = 0.0
for q in kd_many:
    path = np.cumsum(np.sin(q - root * np.sin(theta))) * v_max * period / 720
    excursion = max(excursion, np.ptp(path))

# ---------- neglected: non-cosine part of the miniband ----------
kd_start = -np.pi + 2 * np.pi * np.arange(24) / 24
turn = 2 * np.pi * np.arange(128) / 128
band_avg = np.array([np.mean(minibands(q - root * (1 - np.cos(turn)))[2])
                     for q in kd_start])
harmonic_law = sum(-l * harmonic[l] * d / hb * jv(0, l * root)
                   * np.sin(l * (kd_start - root)) for l in range(1, 9))
# Tolerance: basis truncation breaks exact periodicity in k very slightly.
assert np.max(np.abs(band_avg - harmonic_law)) / v_max < 2e-3
band_residual = np.max(np.abs(band_avg)) / v_max


# ---------- neglected: higher minibands, from the Schroedinger equation ----------
def full_wave(beta, steps):
    """One cycle of F0 sin(wt): averaged velocities and final upper population."""
    dt = period / steps
    start = minibands(kd_start)[3].T.astype(complex)
    c = start.copy()
    U = expm(-1j * V * dt / hb)
    total = np.zeros(len(kd_start))
    for n in range(steps):
        kd = kd_start - beta * (1 - np.cos(omega * (n + 0.5) * dt))
        q = kd[None, :] / d + G[:, None]
        half = np.exp(-0.5j * kin * q ** 2 * dt / hb)
        c = half * c
        before = np.sum(np.abs(c) ** 2 * q, axis=0)
        c = U @ c
        after = np.sum(np.abs(c) ** 2 * q, axis=0)
        total += 0.5 * (before + after)
        c = half * c
    assert np.max(np.abs(np.sum(np.abs(c) ** 2, axis=0) - 1)) < 1e-8
    upper = 1 - np.abs(np.sum(start.conj() * c, axis=0)) ** 2
    return total / steps * 2 * kin / hb, upper


coarse_v, coarse_up = full_wave(root, 5000)
wave_v, wave_up = full_wave(root, 10000)
half_v, _ = full_wave(root / 2, 5000)
assert np.max(np.abs(coarse_v - wave_v)) / v_max < 3e-3
assert np.max(np.abs(coarse_up - wave_up)) < 3e-3
wave_residual = np.max(np.abs(wave_v)) / v_max
wave_half = np.max(np.abs(half_v)) / v_max
assert wave_residual < 0.2 and np.max(wave_up) < 0.05
assert abs(wave_half - largest_half) < 0.1

# ---------- neglected: collisions with random launch phase ----------
omega_tau = omega * tau_fs
node, weight = np.polynomial.legendre.leggauss(80)
u = np.pi * (node + 1)
launch = theta[::6]
memory = np.mean(np.cos(root * (np.sin(launch[:, None] + u)
                                - np.sin(launch[:, None]))), axis=0)
decay = np.exp(-u / omega_tau) / omega_tau
collision = (np.sum(np.pi * weight * decay * memory)
             / (1 - np.exp(-2 * np.pi / omega_tau)))
orders = np.arange(-30, 31)
collision_sum = np.sum(jv(orders, root) ** 2 / (1 + (orders * omega_tau) ** 2))
assert abs(collision - collision_sum) < 1e-9
survival = np.exp(-period / tau_fs)
mobility = sc.e * tau_fs * 1e-15 / (mass * sc.m_e) * 1e4

# ---------- neglected: plasma response, linear estimate at the bottom of the cosine band ----------
band_mass = 2 * (hb * 1e-15 * sc.e) ** 2 / (width * sc.e * (d * 1e-9) ** 2)
plasma = np.sqrt(density_cm3 * 1e6 * sc.e ** 2
                 / (eps_r * sc.epsilon_0 * band_mass))
ratio = (plasma / (omega * 1e15)) ** 2
field_change = 1 / (1 - ratio) - 1
plasma_residual = abs(angular_average(root * (1 + field_change)))
thermal = sc.k * temperature / sc.e

# ---------- output ----------
print(f"First zero of J0, modulation index: {root:.6f}")
print(f"J0 at pi: {samples[-1]:.4f}")
print(f"Series at 2.404: {power_series(2.404):.3e}")
print(f"Series at 2.405: {power_series(2.405):.3e}")
print(f"Largest velocity error, motion vs formula: {worst_ode:.1e} v_max")
print(f"Well width: {well:.1f} nm")
print(f"Barrier width: {barrier:.1f} nm")
print(f"Period d: {d:.1f} nm")
print(f"Barrier height (rough): {height:.2f} eV")
print(f"Effective mass (rough): {mass:.2f} electron masses")
print(f"Drive frequency: {freq_thz:.1f} THz")
print(f"Drive period: {period:.1f} fs")
print(f"Photon energy: {photon:.5f} eV")
print(f"Cosine-model band width W: {width:.5f} eV")
print(f"Full computed miniband width: {full_width:.5f} eV")
print(f"Second/first band harmonic: {harmonic[2] / harmonic[1]:.4f}")
print(f"Smallest gap to second miniband: {gap:.4f} eV")
print(f"Cosine-model peak velocity v_max: {v_max * 1e8:.3e} cm/s")
print(f"Field amplitude for zero average: {field_mv:.4f} MV/cm")
print(f"Same, as force: {field / 10:.6f} eV/angstrom")
print(f"Largest average at half field: {largest_half:.4f} v_max")
print(f"Same, as velocity: {largest_half * v_max * 1e8:.3e} cm/s")
print(f"Largest average at full field: {largest_root:.1e} v_max")
print(f"Largest average at index 2.405: {largest_rounded:.1e} v_max")
print(f"Largest average, field 1% high: {largest_detuned:.4f} v_max")
print(f"Largest peak-to-peak excursion, cosine model: {excursion:.2f} nm")
print(f"Non-cosine miniband, largest average: {band_residual:.4f} v_max")
print(f"Full wave equation, largest average: {wave_residual:.4f} v_max")
print(f"Full wave equation, half field: {wave_half:.4f} v_max")
print(f"Largest upper-miniband population after one cycle from zero field: {np.max(wave_up):.2e}")
print(f"Lifetime (rough): {tau_fs / 1000:.2f} ps")
print(f"Mobility for this lifetime and mass: {mobility:.0f} cm2/Vs")
print(f"omega*tau: {omega_tau:.3f}")
print(f"Chance of a full cycle without collision: {survival:.3f}")
print(f"Launch velocity left with collisions: {collision:.4f}")
print(f"Carrier density: {density_cm3:.1e} cm^-3")
print(f"Relative permittivity (rough): {eps_r:.1f}")
print(f"Cosine-model band-bottom mass: {band_mass / sc.m_e:.3f} electron masses")
print(f"Plasma frequency for this mass: {plasma / (2 * np.pi) / 1e12:.3f} THz")
print(f"Field change by plasma, linear: {100 * field_change:.2f} %")
print(f"Largest average from that change: {plasma_residual:.4f} v_max")
print(f"Breakdown field (rough): {breakdown:.0f} MV/cm")
print(f"Field amplitude / breakdown field: {field_mv / breakdown:.3f}")
print(f"Thermal energy at {temperature:.0f} K: {thermal:.5f} eV")
print("success")
```

Printed output:

```
First zero of J0, modulation index: 2.404826
J0 at pi: -0.3042
Series at 2.404: 4.287e-04
Series at 2.405: -9.056e-05
Largest velocity error, motion vs formula: 1.0e-09 v_max
Well width: 2.5 nm
Barrier width: 2.5 nm
Period d: 5.0 nm
Barrier height (rough): 0.30 eV
Effective mass (rough): 0.20 electron masses
Drive frequency: 5.0 THz
Drive period: 200.0 fs
Photon energy: 0.02068 eV
Cosine-model band width W: 0.01963 eV
Full computed miniband width: 0.01971 eV
Second/first band harmonic: -0.0513
Smallest gap to second miniband: 0.1834 eV
Cosine-model peak velocity v_max: 7.456e+06 cm/s
Field amplitude for zero average: 0.0995 MV/cm
Same, as force: 0.000995 eV/angstrom
Largest average at half field: 0.6699 v_max
Same, as velocity: 4.995e+06 cm/s
Largest average at full field: 8.7e-15 v_max
Largest average at index 2.405: 9.1e-05 v_max
Largest average, field 1% high: 0.0124 v_max
Largest peak-to-peak excursion, cosine model: 5.59 nm
Non-cosine miniband, largest average: 0.0273 v_max
Full wave equation, largest average: 0.0281 v_max
Full wave equation, half field: 0.6665 v_max
Largest upper-miniband population after one cycle from zero field: 1.44e-04
Lifetime (rough): 0.10 ps
Mobility for this lifetime and mass: 879 cm2/Vs
omega*tau: 3.142
Chance of a full cycle without collision: 0.135
Launch velocity left with collisions: 0.0597
Carrier density: 1.0e+16 cm^-3
Relative permittivity (rough): 9.5
Cosine-model band-bottom mass: 0.311 electron masses
Plasma frequency for this mass: 0.523 THz
Field change by plasma, linear: 1.11 %
Largest average from that change: 0.0137 v_max
Breakdown field (rough): 3 MV/cm
Field amplitude / breakdown field: 0.033
Thermal energy at 300 K: 0.02585 eV
success
```
